# Exponential k-grid convergence of the self-consistent energy of an insulator: test program

```python
# Result under test (Hartree atomic units, 1D chain, one spinless electron per cell):
# E = T + int V rho + F[rho], F = 1/2<rho,K rho> - (3/4) c int rho^(4/3), K_G = g/G^2 (G != 0).
# E_L: self-consistent energy per cell on the L-point k grid (= L-cell supercell), E_inf: limit.
# B_L(v): grid mean of the lowest band at fixed potential v;  Q_L = B_L(v_inf) - B_inf(v_inf);
# delta_L = rho_L[v_inf] - rho_inf;  R_L = E_L - E_inf - Q_L;  chi = d rho / d v;  Kt = F''.
# Claims: for c = 0, 0 <= R_L <= 1/2<delta,K delta> and |rho_L-rho_inf|_K <= |delta|_K;
# in general R_L ~ 1/2<delta,Kt(1-chi Kt)^-1 delta>;  with cos(ka) = mu(E), cosh(alpha) = -min mu,
# Q_L ~ (-1)^L sqrt(2 sinh(alpha)/(pi mu'')) L^(-3/2) exp(-alpha L).
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
a = 2 * np.pi
G0 = 2 * np.pi / a
NREF = 96

def kgrid(L):
    j = np.arange(L) / L
    return G0 * (j - (j > 0.5))

class Chain:
    def __init__(s, V1, V2, g, c, ncell=1):
        s.nc, s.c = ncell, c
        s.nx = 48 * ncell
        s.dx = a / 48
        s.x = s.dx * np.arange(s.nx)
        mmax = 8 * ncell + ncell // 2
        s.m = np.arange(-mmax, mmax + 1)
        s.G = G0 * s.m / ncell
        s.vext = -V1 * np.cos(G0 * s.x) - V2 * np.sin(2 * G0 * s.x)
        q = G0 * np.fft.fftfreq(s.nx, 1.0 / s.nx) / ncell
        kern = np.zeros(s.nx)
        kern[1:] = g / q[1:] ** 2
        s.K = np.fft.ifft(kern[:, None] * np.fft.fft(np.eye(s.nx), axis=0), axis=0).real
        s.phase = np.exp(1j * np.outer(s.G, s.x)) / np.sqrt(a * ncell)
    def ip(s, f, h):
        return s.dx * np.dot(f, h) / s.nc
    def F(s, r):
        return 0.5 * s.ip(r, s.K @ r) - 0.75 * s.c * s.ip(np.abs(r) ** (4 / 3), np.ones(s.nx))
    def dF(s, r):
        return s.K @ r - s.c * np.abs(r) ** (1 / 3)
    def d2F(s, r):
        return s.K - np.diag(s.c / 3 * np.abs(r) ** (-2 / 3))
    def diag(s, v, ks):
        vh = np.fft.fft(v) / s.nx
        kin = 0.5 * (ks[:, None] + s.G) ** 2
        H = vh[(s.m[:, None] - s.m[None, :]) % s.nx][None] + kin[:, :, None] * np.eye(len(s.G))
        w, U = np.linalg.eigh(H)
        return w, U, kin
    def solve(s, v, ks, wt=None):
        # returns band energy (Rayleigh quotient, free of eigensolver noise), density, T, levels
        wt = np.full(len(ks), 1.0 / len(ks)) if wt is None else wt
        w, U, kin = s.diag(v, ks)
        C = U[:, :, :s.nc]
        psi = np.swapaxes(C, 1, 2) @ s.phase
        rho = wt @ (np.abs(psi) ** 2).sum(1)
        T = wt @ (kin * (np.abs(C) ** 2).sum(2)).sum(1) / s.nc
        B = T + s.ip(v, rho)
        assert abs(B - wt @ w[:, :s.nc].sum(1) / s.nc) < 1e-12
        return B, rho, T, w
    def scf(s, ks, mix=0.5, rho=None):
        rho = np.full(s.nx, 1 / a) if rho is None else rho
        for _ in range(3000):
            v = s.vext + s.dF(rho)
            B, out, T, w = s.solve(v, ks)
            if np.max(np.abs(out - rho)) < 1e-12:
                assert w[:, s.nc - 1].max() < w[:, s.nc].min()
                return T + s.ip(s.vext, out) + s.F(out), out, v, B
            rho = rho + mix * (out - rho)
        raise AssertionError("no self-consistency")
    def harris(s, r, ks):
        B, out, _, _ = s.solve(s.vext + s.dF(r), ks)
        return B - s.ip(s.dF(r), r) + s.F(r), out
    def chi(s, v, ks):
        w, U, _ = s.diag(v, ks)
        psi = np.swapaxes(U, 1, 2) @ s.phase
        A = (psi[:, :1].conj() * psi[:, 1:]).reshape(-1, s.nx)
        den = (w[:, :1] - w[:, 1:]).reshape(-1)
        return 2 * ((A / den[:, None]).T @ A.conj()).real * s.dx / len(ks)

def check_harris(S, L, concave):
    ks = kgrid(L)
    E, r, _, _ = S.scf(ks)
    eta = 0.01 * np.cos(S.x + 0.3) + 0.005 * np.sin(2 * S.x)
    zeta = 0.02 * np.cos(S.x - 0.2) + 0.01 * np.cos(3 * S.x)
    h = 1e-4
    fd = lambda r0: (S.harris(r0 + h * zeta, ks)[0] - S.harris(r0 - h * zeta, ks)[0]) / (2 * h)
    r1 = r + eta
    grad = S.ip(S.harris(r1, ks)[1] - r1, S.d2F(r1) @ zeta)
    assert abs(fd(r1) - grad) < 1e-5 * abs(grad) + 1e-10 and abs(grad) > 1e-6
    assert abs(fd(r)) < 1e-9 and abs(S.harris(r, ks)[0] - E) < 1e-11
    if concave:
        assert all(S.harris(r + t * eta, ks)[0] < E for t in (-6, -2, -0.3, 0.3, 2, 6))

V1, V2, g = 0.15, 0.05, 1.0
S = Chain(V1, V2, g, 0.0)
print(f"a = {a:.6f} bohr, V1 = {V1} Ha, V2 = {V2} Ha, g = {g} Ha/bohr")
print(f"plane waves = {len(S.G)}, grid points = {S.nx}, reference k points = {NREF}")
Einf, rinf, vinf, Binf = S.scf(kgrid(NREF))
xg, wg = np.polynomial.legendre.leggauss(60)
Bgl, rgl, _, _ = S.solve(vinf, 0.5 * G0 * xg, wg / 2)
assert abs(Bgl - Binf) < 1e-12 and np.max(np.abs(rgl - rinf)) < 1e-12
ev, ec = S.diag(vinf, np.array([G0 / 2]))[0][0, :2]
print(f"E_inf = {Einf:.10f} Ha = {Einf*EV:.6f} eV, B_inf = {Binf:.10f} Ha")
print(f"band edges {ev:.6f}, {ec:.6f} Ha; gap = {ec-ev:.6f} Ha = {(ec-ev)*EV:.4f} eV")
print(f"|v_inf(G0)| = {abs(np.fft.fft(vinf)[1])/S.nx:.6f} Ha, |rho_inf(G0)| = {abs(np.fft.fft(rinf)[1])/S.nx:.6f} 1/bohr")

# supercell from a non-periodic start against the 3-point grid
S3 = Chain(V1, V2, g, 0.0, ncell=3)
Es, rs, _, _ = S3.scf(np.zeros(1), 0.15, 1 / a + 0.03 * np.cos(G0 * S3.x / 3 + 0.4))
Ek, rk, _, _ = S.scf(kgrid(3))
assert abs(Es - Ek) < 1e-11 and np.max(np.abs(rs - np.tile(rk, 3))) < 1e-9
print(f"L=3: supercell E = {Es:.10f} Ha, k grid E = {Ek:.10f} Ha")
check_harris(S, 6, True)

# response function against finite differences
chi = S.chi(vinf, kgrid(NREF))
u = np.cos(G0 * S.x)
h = 1e-5
Bp, rp, _, _ = S.solve(vinf + h * u, kgrid(NREF))
Bm, rm, _, _ = S.solve(vinf - h * u, kgrid(NREF))
assert np.max(np.abs((rp - rm) / (2 * h) - chi @ u)) < 1e-6
diel = np.eye(S.nx) - chi @ S.K
lam = np.linalg.eigvals(diel).real
print(f"eigenvalues of 1 - chi K: min {lam.min():.4f}, max {lam.max():.4f}")

def fixed(L):
    B, r, T, _ = S.solve(vinf, kgrid(L))
    return B - Binf, r - rinf, T
dQ = (S.solve(vinf + h * u, kgrid(8))[0] - Bp - S.solve(vinf - h * u, kgrid(8))[0] + Bm) / (2 * h)
assert abs(dQ / S.ip(fixed(8)[1], u) - 1) < 1e-5

# aliasing sum with Fourier coefficients from a grid incommensurate with L = 7
eps = S.diag(vinf, kgrid(NREF))[0][:, 0]
cm = lambda m: np.mean(eps * np.cos(m * kgrid(NREF) * a))
alias = 2 * sum(cm(7 * p) for p in range(1, 7))
assert abs(alias - fixed(7)[0]) < 1e-12
print(f"L=7: Q = {fixed(7)[0]:.6e} Ha, 2 c_7 = {2*cm(7):.6e} Ha, alias sum = {alias:.6e} Ha")

res = {}
for L in range(2, 17):
    E, r, v, B = S.scf(kgrid(L))
    Q, d, T = fixed(L)
    x = r - rinf
    xp = np.linalg.solve(diel, d)
    R, top, R2 = E - Einf - Q, 0.5 * S.ip(d, S.K @ d), 0.5 * S.ip(d, S.K @ xp)
    nx_, nd_ = np.sqrt(S.ip(x, S.K @ x)), np.sqrt(2 * top)
    QvL = B - S.solve(v, kgrid(NREF))[0]
    Ens = T + S.ip(S.vext, rinf + d) + S.F(rinf + d)
    assert 0 < R < top and nx_ < nd_ and E - Einf < QvL
    assert abs(Ens - Einf - Q - top) < 1e-12
    res[L] = dict(dE=E - Einf, Q=Q, R=R, top=top, R2=R2, nx=nx_, nd=nd_, QvL=QvL, dB=B - Binf,
                  dB1=S.ip(rinf, S.K @ xp), ex=np.linalg.norm(x - xp) / np.linalg.norm(x),
                  dv=np.max(np.abs(v - vinf)))
for L in (4, 8, 12, 16):
    t = res[L]
    print(f"L={L}: E_L-E_inf = {t['dE']:.6e} Ha = {t['dE']*EV*1e3:.5f} meV, Q_L = {t['Q']:.6e} Ha")
    print(f"L={L}: R_L = {t['R']:.4e}, second order = {t['R2']:.4e}, bound = {t['top']:.4e} Ha")
    print(f"L={L}: R/Q = {t['R']/t['Q']:.3e}, Q_L(v_L) = {t['QvL']:.6e} Ha, max|v_L-v_inf| = {t['dv']:.3e} Ha")
    print(f"L={L}: |rho_L-rho_inf|_K = {t['nx']:.4e}, |delta|_K = {t['nd']:.4e} Ha^(1/2)")
    print(f"L={L}: SCF band error = {t['dB']:.5e} Ha, Q + first order = {t['Q']+t['dB1']:.5e} Ha")
err = lambda L: abs(res[L]['R'] / res[L]['R2'] - 1)
assert err(16) < 0.01 and err(16) < err(8) / 5 and res[16]['ex'] < 0.01
assert abs((res[16]['dB'] - res[16]['Q']) / res[16]['dB1'] - 1) < 0.01
assert abs(res[16]['dB']) > 2 * abs(res[16]['dE'])
assert abs(res[16]['R'] / res[16]['Q']) < 0.1 * abs(res[8]['R'] / res[8]['Q'])
print(f"relative error of second-order R: L=8 {err(8):.2e}, L=16 {err(16):.2e}")

# branch point from the monodromy of the Schroedinger ODE
mm = np.arange(-16, 17)
def mu_of(v):
    vh = (np.fft.fft(v) / S.nx)[mm % S.nx]
    def mu(E):
        def f(x, y):
            w = 2 * (np.dot(vh, np.exp(1j * G0 * mm * x)).real - E)
            return [y[1], w * y[0], y[3], w * y[2]]
        y = solve_ivp(f, (0, a), [1, 0, 0, 1], method="DOP853", rtol=1e-12, atol=1e-13).y[:, -1]
        return 0.5 * (y[0] + y[3])
    return mu
def branch(v):
    mu = mu_of(v)
    o = minimize_scalar(mu, bounds=(ev, ec), method="bounded", options={"xatol": 1e-9})
    return o.x, np.arccosh(-o.fun), mu
Es_, alpha, mu = branch(vinf)
assert abs(mu(S.diag(vinf, np.array([0.3 * G0]))[0][0, 0]) - np.cos(0.3 * G0 * a)) < 1e-8
mu2 = (mu(Es_ + 1e-3) - 2 * mu(Es_) + mu(Es_ - 1e-3)) / 1e-6
pref = np.sqrt(2 * np.sinh(alpha) / (np.pi * mu2))
print(f"E* = {Es_:.6f} Ha, alpha = {alpha:.6f}, kappa* = {alpha/a:.6f} 1/bohr")
print(f"mu'' = {mu2:.3f} 1/Ha^2, prefactor = {pref:.6f} Ha")
ratio = lambda L: fixed(L)[0] / ((-1) ** L * pref * L ** -1.5 * np.exp(-alpha * L))
rich = 2 * ratio(32) - ratio(16)
assert abs(rich - 1) < 0.02 and abs(ratio(15) - 1) < 0.15   # corrections are O(1/L)
print(f"Q/asymptote: L=15 {ratio(15):.4f}, L=16 {ratio(16):.4f}, L=32 {ratio(32):.4f}, extrapolated {rich:.4f}")
dal = (branch(vinf + 1e-4 * u)[1] - branch(vinf - 1e-4 * u)[1]) / 2e-4
rel = lambda L: S.ip(fixed(L)[1], u) / fixed(L)[0]
slope = (rel(32) - rel(16)) / 16
assert abs(slope / (-dal) - 1) < 0.02
print(f"-d alpha/ds (dv = s cos x) = {-dal:.4f} 1/Ha, slope of <delta,cos>/Q in L = {slope:.4f} 1/Ha")
rr, rrp = res[16]['R'] / res[12]['R'], 0.75 * np.exp(-8 * alpha)
assert abs(rr / rrp - 1) < 0.1
print(f"R_16/R_12 = {rr:.5f}, (12/16) exp(-8 alpha) = {rrp:.5f}")
xf = np.linspace(0, a, 2001)
vmax = np.max(np.abs((np.exp(1j * G0 * np.outer(xf, mm)) @ (np.fft.fft(vinf) / S.nx)[mm % S.nx]).real))
dgap = (ec - ev) / 2
M = np.sqrt(2 * (ec + vmax)) / dgap
kap0 = dgap * (np.sqrt(M ** 2 + 2 / dgap) - M)
assert 0 < kap0 < alpha / a
print(f"max|v_inf| = {vmax:.6f} Ha, M = {M:.4f} bohr, guaranteed strip kappa0 = {kap0:.6f} 1/bohr")

# metal contrast: half-filled lowest band at the same potential
exact = 0.25 * wg @ S.diag(vinf, 0.25 * G0 * xg)[0][:, 0]
Uf = S.diag(vinf, np.array([G0 / 4]))[1][0, :, 0]
vF = np.sum(np.abs(Uf) ** 2 * (G0 / 4 + S.G))
print(f"half filling: Fermi velocity = {vF:.6f} a.u.")
for L in (32, 64):
    em = np.sort(S.diag(vinf, kgrid(L))[0][:, 0])[:L // 2].sum() / L - exact
    pred = (G0 / L) ** 2 / 6 * vF / G0
    assert abs(em / pred - 1) < 1e-3
    print(f"half filling L={L}: error = {em:.5e} Ha, Euler-Maclaurin = {pred:.5e} Ha")
print(f"insulator L=32: Q = {fixed(32)[0]:.4e} Ha")

# nonconvex functional
V1n, cn, Ln = 0.06, 1.2, 12
Z = Chain(V1n, V2, g, cn)
check_harris(Z, 6, False)
Ei, ri, vi, Bi = Z.scf(kgrid(NREF))
Kt = Z.d2F(ri)
dn = np.eye(Z.nx) - Z.chi(vi, kgrid(NREF)) @ Kt
lmin = np.linalg.eigvals(dn).real.min()
E, r, _, _ = Z.scf(kgrid(Ln))
B, ro, _, _ = Z.solve(vi, kgrid(Ln))
d = ro - ri
xp = np.linalg.solve(dn, d)
Qn, Rn, R2n = B - Bi, E - Ei - (B - Bi), 0.5 * Z.ip(d, Kt @ xp)
assert lmin > 0.1 and Rn < 0 and abs(Rn / R2n - 1) < 0.02 and abs(Rn / Qn) < 0.01
assert np.linalg.norm(r - ri - xp) < 0.02 * np.linalg.norm(xp)
wz = Z.diag(vi, np.array([G0 / 2]))[0][0]
print(f"nonconvex: V1 = {V1n} Ha, c = {cn} Ha bohr^(1/3), gap = {wz[1]-wz[0]:.6f} Ha")
print(f"nonconvex: E_inf = {Ei:.10f} Ha, min eigenvalue of 1 - chi Kt = {lmin:.4f}")
print(f"nonconvex L={Ln}: E_L-E_inf = {E-Ei:.6e} Ha, Q = {Qn:.6e} Ha")
print(f"nonconvex L={Ln}: R = {Rn:.4e} Ha, second order = {R2n:.4e} Ha")
print("finished without a failed check")
```

Running it gives:

```
a = 6.283185 bohr, V1 = 0.15 Ha, V2 = 0.05 Ha, g = 1.0 Ha/bohr
plane waves = 17, grid points = 48, reference k points = 96
E_inf = 0.0215904996 Ha = 0.587507 eV, B_inf = 0.0308501376 Ha
band edges 0.086342, 0.159426 Ha; gap = 0.073084 Ha = 1.9887 eV
|v_inf(G0)| = 0.036744 Ha, |rho_inf(G0)| = 0.038316 1/bohr
L=3: supercell E = 0.0192842735 Ha, k grid E = 0.0192842735 Ha
eigenvalues of 1 - chi K: min 1.0000, max 2.0656
L=7: Q = -1.022463e-04 Ha, 2 c_7 = -1.036227e-04 Ha, alias sum = -1.022463e-04 Ha
L=4: E_L-E_inf = 1.123005e-03 Ha = 30.55852 meV, Q_L = 1.070186e-03 Ha
L=4: R_L = 5.2819e-05, second order = 4.8178e-05, bound = 8.3063e-05 Ha
L=4: R/Q = 4.935e-02, Q_L(v_L) = 1.181076e-03 Ha, max|v_L-v_inf| = 4.643e-03 Ha
L=4: |rho_L-rho_inf|_K = 8.2012e-03, |delta|_K = 1.2889e-02 Ha^(1/2)
L=4: SCF band error = 2.27050e-03 Ha, Q + first order = 2.08687e-03 Ha
L=8: E_L-E_inf = 5.398387e-05 Ha = 1.46898 meV, Q_L = 5.345135e-05 Ha
L=8: R_L = 5.3253e-07, second order = 5.2243e-07, bound = 9.0074e-07 Ha
L=8: R/Q = 9.963e-03, Q_L(v_L) = 5.452676e-05 Ha, max|v_L-v_inf| = 4.502e-04 Ha
L=8: |rho_L-rho_inf|_K = 7.9434e-04, |delta|_K = 1.3422e-03 Ha^(1/2)
L=8: SCF band error = 1.62192e-04 Ha, Q + first order = 1.59314e-04 Ha
L=12: E_L-E_inf = 4.488329e-06 Ha = 0.12213 meV, Q_L = 4.479534e-06 Ha
L=12: R_L = 8.7955e-09, second order = 8.7618e-09, bound = 1.5107e-08 Ha
L=12: R/Q = 1.963e-03, Q_L(v_L) = 4.497159e-06 Ha, max|v_L-v_inf| = 5.744e-05 Ha
L=12: |rho_L-rho_inf|_K = 1.0132e-04, |delta|_K = 1.7382e-04 Ha^(1/2)
L=12: SCF band error = 1.82549e-05 Ha, Q + first order = 1.81887e-05 Ha
L=16: E_L-E_inf = 4.568973e-07 Ha = 0.01243 meV, Q_L = 4.567291e-07 Ha
L=16: R_L = 1.6823e-10, second order = 1.6810e-10, bound = 2.8984e-10 Ha
L=16: R/Q = 3.683e-04, Q_L(v_L) = 4.570657e-07 Ha, max|v_L-v_inf| = 7.931e-06 Ha
L=16: |rho_L-rho_inf|_K = 1.3991e-05, |delta|_K = 2.4076e-05 Ha^(1/2)
L=16: SCF band error = 2.35724e-06 Ha, Q + first order = 2.35560e-06 Ha
relative error of second-order R: L=8 1.93e-02, L=16 7.25e-04
E* = 0.120236 Ha, alpha = 0.458929, kappa* = 0.073041 1/bohr
mu'' = 163.312 1/Ha^2, prefactor = 0.043040 Ha
Q/asymptote: L=15 1.0519, L=16 1.0494, L=32 1.0250, extrapolated 1.0007
-d alpha/ds (dv = s cos x) = 6.2152 1/Ha, slope of <delta,cos>/Q in L = 6.1959 1/Ha
R_16/R_12 = 0.01913, (12/16) exp(-8 alpha) = 0.01908
max|v_inf| = 0.107594 Ha, M = 19.9983 bohr, guaranteed strip kappa0 = 0.048401 1/bohr
half filling: Fermi velocity = 0.231946 a.u.
half filling L=32: error = 3.77560e-05 Ha, Euler-Maclaurin = 3.77516e-05 Ha
half filling L=64: error = 9.43818e-06 Ha, Euler-Maclaurin = 9.43790e-06 Ha
insulator L=32: Q = 1.0208e-10 Ha
nonconvex: V1 = 0.06 Ha, c = 1.2 Ha bohr^(1/3), gap = 0.097683 Ha
nonconvex: E_inf = -0.4578402764 Ha, min eigenvalue of 1 - chi Kt = 0.6164
nonconvex L=12: E_L-E_inf = 8.034155e-07 Ha, Q = 8.037904e-07 Ha
nonconvex L=12: R = -3.7490e-10 Ha, second order = -3.7521e-10 Ha
finished without a failed check
```
